# Thermal Stress in a Copper Film Cooled on a GaAs Wafer: a program that tests the result

```python
"""
Thermal stress change of a thin copper film bonded to a thick substrate.
Result under test:
    stress = M_film * (alpha_film - alpha_substrate) * (T_start - T_end)
M_film = E/(1-nu) is the biaxial modulus, E Young's modulus, nu Poisson's
ratio, alpha the linear expansion coefficient. Tension is positive.
The film is wide, its top face is free, and its response is elastic.
Material parameters are rough typical inputs. Internal units are SI.
"""
import numpy as np
from scipy.integrate import quad

GPA, MPA, UM, PPM = 1e9, 1e6, 1e-6, 1e-6

# Supplied data and rough material parameters
M_film = 190 * GPA
alpha_film, alpha_sub = 17 * PPM, 6 * PPM
mismatch = alpha_film - alpha_sub
T_start, T_end = 393.0, 293.0
cooling = T_start - T_end
nu = 0.34
h_film, h_sub = 1 * UM, 600 * UM
cu = np.array([168, 121, 75]) * GPA       # C11, C12, C44
gaas = np.array([119, 54, 59]) * GPA      # C11, C12, C44
flow_strength = 300 * MPA
mismatch_slope = 0.007 * PPM              # per K squared
modulus_slope = 3.5e-4                    # fractional fall per K


def stiffness(c11, c12, c44):
    """Fourth-rank stiffness of a cubic crystal in its cube axes."""
    d = np.eye(3)
    tensor = c12 * np.einsum('ij,kl->ijkl', d, d)
    tensor += c44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        tensor[i, i, i, i] += c11 - c12 - 2 * c44
    return tensor


def film_response(tensor, axes, strain_in_plane):
    """Impose equal in-plane strain; solve for zero traction on the face.
    Rows of axes are the film directions x, y and the face normal."""
    c = np.einsum('ai,bj,ck,dl,ijkl->abcd', axes, axes, axes, axes, tensor,
                  optimize=True)
    imposed = np.diag([strain_in_plane, strain_in_plane, 0.0])
    free = np.zeros((3, 3, 3))
    for k in range(3):
        free[k, k, 2] = free[k, 2, k] = 1.0
    traction = np.array([np.einsum('ijkl,kl->ij', c, b)[:, 2]
                         for b in free]).T
    start = np.einsum('ijkl,kl->ij', c, imposed)[:, 2]
    amount = np.linalg.solve(traction, -start)
    strain = imposed + np.einsum('k,kij->ij', amount, free)
    return np.einsum('ijkl,kl->ij', c, strain), strain


def bilayer(film_thickness, M_sub):
    """Balance force and moment; return mean film stress and curvature."""
    nodes, weights = np.polynomial.legendre.leggauss(4)
    matrix, load = np.zeros((2, 2)), np.zeros(2)
    layers = [(-h_sub / 2, h_sub / 2, M_sub, alpha_sub),
              (h_sub / 2, h_sub / 2 + film_thickness, M_film, alpha_film)]
    for low, high, modulus, alpha in layers:
        z = ((high - low) * nodes + high + low) / 2 / h_sub
        w = weights * (high - low) / 2 / h_sub
        basis = np.array([np.ones_like(z), z])
        matrix += modulus * (basis * w) @ basis.T
        load += modulus * (basis * w) @ np.full_like(z, -alpha * cooling)
    e0, slope = np.linalg.solve(matrix, load)
    middle = (h_sub + film_thickness) / 2 / h_sub
    stress = M_film * (e0 + slope * middle + alpha_film * cooling)
    return stress, slope / h_sub


# Main result
strain = mismatch * cooling
stress = M_film * strain
young = M_film * (1 - nu)

# Mismatch strain from the free lengths
strain_lengths = ((1 - alpha_sub * cooling)
                  / (1 - alpha_film * cooling) - 1)
length_error = strain_lengths / strain - 1
assert abs(length_error) < 2e-3  # neglected term is alpha_film * cooling

# Isotropic film from the three-dimensional stiffness
lame = young * nu / ((1 + nu) * (1 - 2 * nu))
shear = young / (2 * (1 + nu))
iso = stiffness(lame + 2 * shear, lame, shear)
sig, eps = film_response(iso, np.eye(3), strain)
thickness_strain = -2 * nu / (1 - nu) * strain
assert np.isclose(sig[0, 0], stress, rtol=1e-10)
assert np.isclose(sig[1, 1], stress, rtol=1e-10)
assert np.isclose(eps[2, 2], thickness_strain, rtol=1e-10)
deviator = sig - np.trace(sig) / 3 * np.eye(3)
von_mises = np.sqrt(1.5 * np.sum(deviator**2))
assert np.isclose(von_mises, stress, rtol=1e-10)

# Crystal grains: closed formulas against the tensor solution


def modulus_100(c):
    return c[0] + c[1] - 2 * c[1]**2 / c[0]


def modulus_111(c):
    bulk3 = c[0] + 2 * c[1]
    return 6 * c[2] * bulk3 / (bulk3 + 4 * c[2])


axes_111 = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], dtype=float)
axes_111 /= np.linalg.norm(axes_111, axis=1)[:, None]
for crystal in (cu, gaas):
    tensor = stiffness(*crystal)
    s100 = film_response(tensor, np.eye(3), strain)[0]
    s111 = film_response(tensor, axes_111, strain)[0]
    assert np.isclose(s100[0, 0] / strain, modulus_100(crystal), rtol=1e-9)
    assert np.isclose(s111[0, 0] / strain, modulus_111(crystal), rtol=1e-9)
M100, M111, M_sub = modulus_100(cu), modulus_111(cu), modulus_100(gaas)

rng = np.random.default_rng(4)
cu_tensor = stiffness(*cu)
grain_moduli = []
for _ in range(300):
    axes = np.linalg.qr(rng.normal(size=(3, 3)))[0]
    s = film_response(cu_tensor, axes, strain)[0]
    grain_moduli.append((s[0, 0] + s[1, 1]) / 2 / strain)
assert min(grain_moduli) > M100 * (1 - 1e-9)
assert max(grain_moduli) < M111 * (1 + 1e-9)

# Finite substrate: numerical balance against first-order formulas
stress_bilayer, curvature = bilayer(h_film, M_sub)
loss_numeric = 1 - stress_bilayer / stress
loss_formula = 4 * M_film * h_film / (M_sub * h_sub)
curvature_formula = 6 * stress * h_film / (M_sub * h_sub**2)
assert stress_bilayer > 0 and curvature < 0
# Terms of second order in the thickness ratio are left out
assert abs(loss_numeric / loss_formula - 1) < 0.03
assert abs(-curvature / curvature_formula - 1) < 0.03
stress_thin, _ = bilayer(h_film / 100, M_sub)
assert abs(stress_thin / stress - 1) < 2e-4

# Mismatch that varies with temperature, known at the final temperature
strain_varying = quad(lambda T: mismatch + mismatch_slope * (T - T_end),
                      T_end, T_start)[0]
expansion_error = strain_varying / strain - 1
assert np.isclose(expansion_error,
                  mismatch_slope * cooling / (2 * mismatch), rtol=1e-8)

# Cooling needed to reach plastic flow, checked by the tensor solution
cooling_flow = flow_strength / (M_film * mismatch)
sig_flow = film_response(iso, np.eye(3), mismatch * cooling_flow)[0]
assert np.isclose(sig_flow[0, 0], flow_strength, rtol=1e-9)

print("INPUTS (rough typical material values)")
print(f"Film biaxial modulus: {M_film/GPA:.0f} GPa")
print(f"Copper expansion: {alpha_film/PPM:.1f} ppm/K")
print(f"GaAs expansion: {alpha_sub/PPM:.1f} ppm/K")
print(f"Expansion mismatch: {mismatch/PPM:.1f} ppm/K")
print(f"Start temperature: {T_start:.0f} K")
print(f"End temperature: {T_end:.0f} K")
print(f"Cooling: {cooling:.0f} K")
print(f"Poisson ratio: {nu:.2f} (no unit)")
print(f"Film thickness: {h_film/UM:.1f} um")
print(f"Substrate thickness: {h_sub/UM:.0f} um")
for name, c in (("Copper", cu), ("GaAs", gaas)):
    print(f"{name} C11, C12, C44: "
          + ", ".join(f"{v/GPA:.0f}" for v in c) + " GPa")
print(f"Film flow strength: {flow_strength/MPA:.0f} MPa")
print(f"Mismatch slope: {mismatch_slope/PPM:.3f} ppm/K^2")
print(f"Modulus fall: {100*modulus_slope:.3f} percent/K")
print("RESULTS")
print(f"Elastic in-plane strain: {100*strain:.3f} percent")
print(f"Thermal stress: {stress/MPA:.1f} MPa (tension)")
print(f"Thermal stress converted: {stress/GPA:.3f} GPa")
print(f"Young modulus E: {young/GPA:.1f} GPa")
print(f"Wrong stress if E is used: {young*strain/MPA:.1f} MPa")
print(f"Elastic thickness strain: {100*thickness_strain:.3f} percent")
print(f"Force per film width: {stress*h_film:.1f} N/m")
print("NEGLECTED EFFECTS")
print(f"Finite-strain correction: {100*length_error:.2f} percent")
print(f"GaAs (100) biaxial modulus: {M_sub/GPA:.1f} GPa")
print(f"Substrate loss, formula: {100*loss_formula:.2f} percent")
print(f"Substrate loss, numerical: {100*loss_numeric:.2f} percent")
print(f"Film stress with this loss: {stress_bilayer/MPA:.1f} MPa")
print(f"Curvature size, formula: {curvature_formula:.4f} 1/m")
print(f"Curvature size, numerical: {-curvature:.4f} 1/m")
print(f"Wafer radius, numerical: {-1/curvature:.1f} m")
print(f"Varying-expansion effect: {100*expansion_error:.1f} percent")
print(f"Modulus change in interval: {100*modulus_slope*cooling:.1f} percent")
print(f"Copper (100) grain modulus: {M100/GPA:.1f} GPa")
print(f"Copper (111) grain modulus: {M111/GPA:.1f} GPa")
print(f"Stress in (100) grain: {M100*strain/MPA:.0f} MPa")
print(f"Stress in (111) grain: {M111*strain/MPA:.0f} MPa")
print(f"Mean stress / flow strength: {stress/flow_strength:.2f} (no unit)")
print(f"(111) stress / flow strength: "
      f"{M111*strain/flow_strength:.2f} (no unit)")
print(f"Cooling to reach flow: {cooling_flow:.0f} K")
print("PASS")
```

Running it gives:

```
INPUTS (rough typical material values)
Film biaxial modulus: 190 GPa
Copper expansion: 17.0 ppm/K
GaAs expansion: 6.0 ppm/K
Expansion mismatch: 11.0 ppm/K
Start temperature: 393 K
End temperature: 293 K
Cooling: 100 K
Poisson ratio: 0.34 (no unit)
Film thickness: 1.0 um
Substrate thickness: 600 um
Copper C11, C12, C44: 168, 121, 75 GPa
GaAs C11, C12, C44: 119, 54, 59 GPa
Film flow strength: 300 MPa
Mismatch slope: 0.007 ppm/K^2
Modulus fall: 0.035 percent/K
RESULTS
Elastic in-plane strain: 0.110 percent
Thermal stress: 209.0 MPa (tension)
Thermal stress converted: 0.209 GPa
Young modulus E: 125.4 GPa
Wrong stress if E is used: 137.9 MPa
Elastic thickness strain: -0.113 percent
Force per film width: 209.0 N/m
NEGLECTED EFFECTS
Finite-strain correction: 0.17 percent
GaAs (100) biaxial modulus: 124.0 GPa
Substrate loss, formula: 1.02 percent
Substrate loss, numerical: 1.01 percent
Film stress with this loss: 206.9 MPa
Curvature size, formula: 0.0281 1/m
Curvature size, numerical: 0.0279 1/m
Wafer radius, numerical: 35.9 m
Varying-expansion effect: 3.2 percent
Modulus change in interval: 3.5 percent
Copper (100) grain modulus: 114.7 GPa
Copper (111) grain modulus: 259.9 GPa
Stress in (100) grain: 126 MPa
Stress in (111) grain: 286 MPa
Mean stress / flow strength: 0.70 (no unit)
(111) stress / flow strength: 0.95 (no unit)
Cooling to reach flow: 144 K
PASS
```
